# Silicon-Centred Tetrahedra in Random and Crystalline Si2N2O: test program

```python
# Result under test: in randomly bonded Si2N2O the share of SiN(n)O(4-n)
# tetrahedra is P(n) = C(4,n) p^n (1-p)^(4-n), p = 3/4 (share of Si bonds
# that end on N), while an ordered network can have n = 3 at every Si.
# Symbols: n = number of N around a Si; r = N/O atomic ratio;
# w = energy scale of a bond preference, energy w*(n-3)^2 per tetrahedron;
# q = share of Si bonds that end on H; f = atomic fraction of hydrogen.
# Only connectivity is modelled: Si has 4 bonds, N has 3, O has 2.
import random
from itertools import combinations
from math import comb, exp
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

N_VALUES = np.arange(5)
WAYS = np.array([comb(4, n) for n in range(5)], dtype=float)
NAMES = ["SiO4", "SiNO3", "SiN2O2", "SiN3O", "SiN4"]


def binomial_shares(p):
    return WAYS * p**N_VALUES * (1 - p)**(4 - N_VALUES)


def finite_shares(silicon_count):
    s = silicon_count
    return np.array([comb(3*s, n) * comb(s, 4-n) / comb(4*s, 4)
                     for n in range(5)])


def nitrogen_bond_share(r):
    return 3*r / (3*r + 2)


def biased_shares(w_over_kt):
    def shares(log_z):
        weight = WAYS * np.exp(log_z*N_VALUES - w_over_kt*(N_VALUES-3)**2)
        return weight / weight.sum()
    root = brentq(lambda x: shares(x) @ N_VALUES - 3, -20, 20)
    return shares(root)


p_n = nitrogen_bond_share(2.0)
random_shares = binomial_shares(p_n)
mean_n = random_shares @ N_VALUES
variance_n = random_shares @ (N_VALUES - mean_n)**2

# Full enumeration: 4 Si, 16 bond ends, 4 of them on oxygen
tally = np.zeros(5)
for oxygen_ends in combinations(range(16), 4):
    for silicon in range(4):
        tally[4 - sum(e // 4 == silicon for e in oxygen_ends)] += 1
assert np.allclose(tally / tally.sum(), finite_shares(4), atol=1e-12)

# Random pairing of bond ends in a large network
rng = np.random.default_rng(12)
big = 1_000_000
oxygen_atoms = big // 2
nitrogen_atoms = big
assert 2*oxygen_atoms + 3*nitrogen_atoms == 4*big
silicon_of_end = rng.permutation(4*big) // 4
bridges = silicon_of_end[:2*oxygen_atoms].reshape(-1, 2)
n_of_si = 4 - np.bincount(bridges.ravel(), minlength=big)
sampled = np.bincount(n_of_si, minlength=5) / big
# statistical error of a share is at most 0.0005
assert np.max(np.abs(sampled - random_shares)) < 0.0025
assert abs(n_of_si.mean() - mean_n) < 1e-9
assert abs(n_of_si.var() - variance_n) < 0.006

# Clustering of SiO4 through oxygen bridges
is_sio4 = n_of_si == 0
neighbour_sio4 = (1 - p_n)**3
sio4_has_sio4 = 1 - (1 - neighbour_sio4)**4
assert abs(is_sio4[bridges].mean() - neighbour_sio4) < 0.0008
linked = bridges[is_sio4[bridges].all(axis=1)]
sampled_link = len(np.unique(linked)) / is_sio4.sum()
assert abs(sampled_link - sio4_has_sio4) < 0.02

# Ordered network: SiN honeycomb sheets joined by oxygen bridges
L = 10
si_count = L**3


def site(layer, i, j):
    return ((layer % L)*L + i % L)*L + j % L


ordered = []
for layer in range(L):
    for i in range(L):
        for j in range(L):
            ordered += [site(layer, i, j), site(layer, i-1, j),
                        site(layer, i, j-1)]
            lower = layer if i % 2 == 0 else (layer - 1) % L
            ordered.append(si_count + (lower*(L//2) + i//2)*L + j)
coordination = np.bincount(ordered)
assert len(coordination) == si_count + si_count//2
assert np.all(coordination[:si_count] == 3)
assert np.all(coordination[si_count:] == 2)
ordered_n = []
for s in range(si_count):
    around = ordered[4*s:4*s+4]
    assert len(set(around)) == 4
    ordered_n.append(sum(a < si_count for a in around))
ordered_shares = np.bincount(ordered_n, minlength=5) / si_count
assert ordered_shares[3] == 1.0


def scramble(w_over_kt, seed, burn=30, sweeps=150):
    """Metropolis exchange of bond ends, double links forbidden."""
    draw = random.Random(seed).random
    ends = list(ordered)
    n_at = list(ordered_n)
    total = len(ends)
    histogram = np.zeros(5)
    for sweep in range(burn + sweeps):
        for _ in range(total):
            a, b = int(draw()*total), int(draw()*total)
            i, j = a >> 2, b >> 2
            if i == j:
                continue
            x, y = ends[a], ends[b]
            if y in ends[4*i:4*i+4] or x in ends[4*j:4*j+4]:
                continue
            change = (y < si_count) - (x < si_count)
            if change:
                u, v = n_at[i] - 3, n_at[j] - 3
                cost = w_over_kt*((u+change)**2 + (v-change)**2
                                  - u*u - v*v)
                if cost > 0 and draw() >= exp(-cost):
                    continue
                n_at[i] += change
                n_at[j] -= change
            ends[a], ends[b] = y, x
        if sweep >= burn:
            histogram += np.bincount(n_at, minlength=5)
    return histogram / histogram.sum()


temperature = 1073.0
w_trial = 0.05
kt = constants.k * temperature / constants.e
ordering = biased_shares(w_trial / kt)
disordering = biased_shares(-w_trial / kt)
scrambled = scramble(0.0, 1)
scrambled_plus = scramble(w_trial / kt, 2)
scrambled_minus = scramble(-w_trial / kt, 3)
# sampling error about 0.002, finite-size shift below 0.001
assert np.max(np.abs(scrambled - random_shares)) < 0.010
assert np.max(np.abs(scrambled_plus - ordering)) < 0.010
assert np.max(np.abs(scrambled_minus - disordering)) < 0.010

# Composition with the largest share of SiN3O
best = minimize_scalar(
    lambda r: -binomial_shares(nitrogen_bond_share(r))[3],
    bounds=(0.2, 10), method="bounded", options={"xatol": 1e-8})
assert abs(best.x - 2.0) < 1e-4

# Hydrogen inserted as H2 into Si-N bonds
f_h = 0.03
q_h = 5*f_h / (16*(1 - f_h))
inserted = round(q_h * 4*big)
atoms_without_h = big + nitrogen_atoms + oxygen_atoms
assert abs(2*inserted/(atoms_without_h + 2*inserted) - f_h) < 1e-6
labels = np.zeros(4*big, dtype=np.int8)       # 0 = N, 1 = O, 2 = H
labels[:big] = 1
labels[big:big+inserted] = 2
rng.shuffle(labels)
labels = labels.reshape(-1, 4)
n_counts = (labels == 0).sum(axis=1)
o_counts = (labels == 1).sum(axis=1)
intact_sin3o = 4*(p_n - q_h)**3*(1 - p_n)
with_h = 1 - (1 - q_h)**4
assert abs(np.mean((n_counts == 3) & (o_counts == 1))
           - intact_sin3o) < 0.0025
assert abs(np.mean((labels == 2).any(axis=1)) - with_h) < 0.001

# Film example
density = 2.8                                # g/cm3, rough
thickness = 10.0                             # nm
molar_mass = 2*28.085 + 2*14.007 + 15.999    # g/mol
si_per_nm3 = 2*density*constants.N_A/molar_mass*1e-21
si_per_nm2 = si_per_nm3*thickness

wrong = binomial_shares(2/3)
print(f"Share of Si bonds ending on N: {p_n:.4f}")
print("Random network: share (percent), parts in 256, sampled (percent)")
for n in range(5):
    print(f"  {NAMES[n]:7s} n={n}: {100*random_shares[n]:.2f}, "
          f"{256*random_shares[n]:.0f}, {100*sampled[n]:.2f}")
print(f"Mean n: {mean_n:.3f}; variance of n: {variance_n:.3f}")
print(f"Ordered network, SiN3O share: {100*ordered_shares[3]:.1f} percent")
print(f"Random network, not SiN3O: {100*(1-random_shares[3]):.2f} percent")
print(f"Ordered network after scrambling, SiN3O: "
      f"{100*scrambled[3]:.1f} percent")
print(f"Wrong p = 2/3: SiN3O {100*wrong[3]:.2f} percent, "
      f"mean n {wrong @ N_VALUES:.3f}")
print(f"N/O ratio with largest SiN3O share: {best.x:.3f}")
print(f"SiO4 at far end of an O bridge: {100*neighbour_sio4:.2f} percent")
print(f"SiO4 with an SiO4 neighbour: {100*sio4_has_sio4:.2f} percent "
      f"(sampled {100*sampled_link:.1f})")
print(f"Film: thickness {thickness:.0f} nm, density {density:.1f} g/cm3")
print(f"Molar mass of Si2N2O: {molar_mass:.3f} g/mol")
print(f"Si density: {si_per_nm3:.2f} per nm3 = {si_per_nm3*1e21:.3e} per cm3")
print(f"Si in film: {si_per_nm2:.1f} per nm2")
for n in range(5):
    print(f"  {NAMES[n]:7s} in film: {si_per_nm2*random_shares[n]:.2f} per nm2")
print(f"Temperature: {temperature:.0f} K; kT: {kt:.4f} eV")
print(f"Trial preference w: {w_trial:.2f} eV; w/kT: {w_trial/kt:.3f}")
print("Shares with w > 0 and with w < 0 (percent)")
for n in range(5):
    print(f"  {NAMES[n]:7s}: {100*ordering[n]:.2f}, {100*disordering[n]:.2f}")
print(f"SiN3O from bond exchange, w > 0 and w < 0: "
      f"{100*scrambled_plus[3]:.1f}, {100*scrambled_minus[3]:.1f} percent")
print(f"Hydrogen: {100*f_h:.0f} at.%; Si bonds on H: {100*q_h:.3f} percent")
print(f"Si with at least one H: {100*with_h:.2f} percent")
print(f"Intact SiN3O with hydrogen: {100*intact_sin3o:.2f} percent")
for ratio in (1.8, 2.2):
    p_r = nitrogen_bond_share(ratio)
    s_r = binomial_shares(p_r)
    print(f"N/O = {ratio:.1f}: p = {p_r:.4f}, SiN3O {100*s_r[3]:.2f}, "
          f"SiN4 {100*s_r[4]:.2f}, SiO4 {100*s_r[0]:.2f} percent")
shift = finite_shares(1000)[3] - random_shares[3]
print(f"SiN3O shift for a 1000-Si sample: {100*shift:.4f} percentage points")
print("finished without a failed check")
```

It prints:

```
Share of Si bonds ending on N: 0.7500
Random network: share (percent), parts in 256, sampled (percent)
  SiO4    n=0: 0.39, 1, 0.39
  SiNO3   n=1: 4.69, 12, 4.67
  SiN2O2  n=2: 21.09, 54, 21.12
  SiN3O   n=3: 42.19, 108, 42.19
  SiN4    n=4: 31.64, 81, 31.63
Mean n: 3.000; variance of n: 0.750
Ordered network, SiN3O share: 100.0 percent
Random network, not SiN3O: 57.81 percent
Ordered network after scrambling, SiN3O: 42.4 percent
Wrong p = 2/3: SiN3O 39.51 percent, mean n 2.667
N/O ratio with largest SiN3O share: 2.000
SiO4 at far end of an O bridge: 1.56 percent
SiO4 with an SiO4 neighbour: 6.11 percent (sampled 6.3)
Film: thickness 10 nm, density 2.8 g/cm3
Molar mass of Si2N2O: 100.183 g/mol
Si density: 33.66 per nm3 = 3.366e+22 per cm3
Si in film: 336.6 per nm2
  SiO4    in film: 1.31 per nm2
  SiNO3   in film: 15.78 per nm2
  SiN2O2  in film: 71.01 per nm2
  SiN3O   in film: 142.01 per nm2
  SiN4    in film: 106.51 per nm2
Temperature: 1073 K; kT: 0.0925 eV
Trial preference w: 0.05 eV; w/kT: 0.541
Shares with w > 0 and with w < 0 (percent)
  SiO4   : 0.01, 6.54
  SiNO3  : 1.00, 8.55
  SiN2O2 : 19.61, 12.37
  SiN3O  : 57.75, 23.43
  SiN4   : 21.63, 49.10
SiN3O from bond exchange, w > 0 and w < 0: 57.9, 23.6 percent
Hydrogen: 3 at.%; Si bonds on H: 0.966 percent
Si with at least one H: 3.81 percent
Intact SiN3O with hydrogen: 40.58 percent
N/O = 1.8: p = 0.7297, SiN3O 42.01, SiN4 28.36, SiO4 0.53 percent
N/O = 2.2: p = 0.7674, SiN3O 42.05, SiN4 34.69, SiO4 0.29 percent
SiN3O shift for a 1000-Si sample: 0.0211 percentage points
finished without a failed check
```
